# Excited-state zero-field splittings of the V1 silicon vacancy from optical lines

## Problem

The V1 centre in 4H silicon carbide is a negatively charged silicon vacancy. Its electron spin is \(S=3/2\) both in the ground state \(g\) and in the optically excited state \(e\), and each of these is an orbital singlet. At zero magnetic field the spin levels of each state form two doublets, \(m=\pm3/2\) and \(m=\pm1/2\), where \(m\) is the spin projection on the crystal's symmetry axis.

A high-resolution optical spectrum shows two spin-conserving lines \(\Delta=1\) GHz apart. The two ground doublets are separated by 4.5 MHz. Neither the order of the ground doublets nor the spin label of either optical line is given.

(a) Derive the relation between the line separation and the two zero-field splittings.

(b) Find every excited-state splitting compatible with the data, with its sign.

(c) State which further measurements would select one of them.

(d) Estimate how stray magnetic field, nuclear spins, strain, finite lifetime and temperature affect the inference.

For the arithmetic, take \(\Delta\) as exactly 1000 MHz. Energies are given as frequencies, \(E/h\).

## Solution

### (a) Levels and lines

For an axially symmetric centre with spin 3/2, the zero-field Hamiltonian of each orbital state is

\[
H=D\left(S_z^2-\tfrac13S(S+1)\right)=D\left(S_z^2-\tfrac54\right),
\]

because \(S(S+1)/3=(15/4)/3=5/4\). The subtracted constant places the mean of the four levels at zero. Inserting \(m^2=9/4\) and \(m^2=1/4\) gives

\[
E(\pm\tfrac32)=D\left(\tfrac94-\tfrac54\right)=+D,\qquad
E(\pm\tfrac12)=D\left(\tfrac14-\tfrac54\right)=-D .
\]

Define the signed splitting as

\[
\delta=E(\pm\tfrac32)-E(\pm\tfrac12)=2D .
\]

A positive \(\delta\) means that the \(\pm3/2\) doublet lies higher. The stated 4.5 MHz is a distance between levels, so \(|\delta_g|=2|D_g|=4.5\) MHz and \(|D_g|=2.25\) MHz.

The electric dipole operator \(\mathbf d\) acts on the orbital part of the state and leaves the spin alone. If spin-orbit mixing within the two states is neglected, each state is a product of an orbital and a spin part, and

\[
\langle e,m'|\,\mathbf d\,|g,m\rangle
=\langle e|\mathbf d|g\rangle\,\langle m'|m\rangle
=\langle e|\mathbf d|g\rangle\,\delta_{m'm}.
\]

Here \(\delta_{m'm}\) is the Kronecker symbol, not a splitting. The last step requires that the ground and excited spins share the same axis, as the crystal symmetry ensures for an undistorted centre. The allowed transitions therefore conserve \(m\).

Let \(\nu_0\) be the optical frequency between the centres of the two sets of levels. An allowed line has the frequency

\[
\nu(m)=\nu_0+D_e\left(m^2-\tfrac54\right)-D_g\left(m^2-\tfrac54\right),
\]

so that

\[
\nu(\pm\tfrac32)=\nu_0+\frac{\delta_e-\delta_g}{2},\qquad
\nu(\pm\tfrac12)=\nu_0-\frac{\delta_e-\delta_g}{2}.
\]

The four allowed transitions coincide in pairs and give two lines. Subtracting their frequencies removes \(\nu_0\):

\[
\nu(\pm\tfrac32)-\nu(\pm\tfrac12)=\delta_e-\delta_g .
\]

A spectrum without spin labels supplies the magnitude of this difference,

\[
\boxed{\;\Delta=|\delta_e-\delta_g|\;}
\]

The separation thus measures how much the spin splitting changes on excitation. If \(\delta_e=\delta_g\), the two lines coincide even though both states are split.

### (b) The possible excited splittings

The absolute value allows \(\delta_e-\delta_g=+\Delta\) or \(-\Delta\), hence

\[
\delta_e=\delta_g+\Delta\qquad\text{or}\qquad\delta_e=\delta_g-\Delta .
\]

For \(\delta_g=+4.5\) MHz,

\[
\delta_e=4.5+1000=+1004.5\ \text{MHz}
\quad\text{or}\quad
\delta_e=4.5-1000=-995.5\ \text{MHz}.
\]

For \(\delta_g=-4.5\) MHz,

\[
\delta_e=-4.5+1000=+995.5\ \text{MHz}
\quad\text{or}\quad
\delta_e=-4.5-1000=-1004.5\ \text{MHz}.
\]

The data therefore permit four signed values:

\[
\boxed{\;\delta_e=\pm1004.5\ \text{MHz}\quad\text{or}\quad\pm995.5\ \text{MHz}\;}
\]

The corresponding parameters \(D_e=\delta_e/2\) are \(\pm502.25\) and \(\pm497.75\) MHz. In energy units the two possible gaps are 4.154 and 4.117 µeV.

The larger gap belongs to equal level order in the two states. The ground splitting then partly cancels the excited one in the optical difference, so the excited gap must exceed \(\Delta\). With opposite order the two splittings add, and the excited gap is smaller than \(\Delta\). If the ground splitting were negligible, both cases would merge into \(|\delta_e|=\Delta\).

This result was tested by diagonalizing both Hamiltonians with their common axis tilted by 0.7 rad from the basis axis, and computing the spin overlaps of all sixteen transitions. A search over excited splittings from about \(-1500\) to \(+1500\) MHz found two solutions for each sign of \(\delta_g\), namely the four values above.

The decimals rest on taking \(\Delta\) as exactly 1000 MHz. For a fixed choice of signs and a fixed \(\delta_g\), an error in \(\Delta\) passes into \(|\delta_e|\) in full. A separation known only as "about 1 GHz" supports \(|\delta_e|\approx1\) GHz and no finer statement.

### (c) What would select one value

Reversing the signs of both \(D_g\) and \(D_e\) exchanges the frequencies of the \(\pm3/2\) and \(\pm1/2\) lines. If the lines carry no spin labels, the two positions remain the same. Measuring \(\Delta\) more precisely therefore sharpens all four candidates without eliminating any.

Two binary facts are missing.

1. **The spin label of the upper line.** If it belongs to \(\pm3/2\), then \(\delta_e-\delta_g=+\Delta\); if it belongs to \(\pm1/2\), then \(\delta_e-\delta_g=-\Delta\). Since \(\Delta\) is much larger than \(|\delta_g|\), adding \(\delta_g\) cannot change the sign. The label thus fixes the sign of \(\delta_e\) itself.
2. **The order of the ground doublets.** This fixes the sign of \(\delta_g\) and, together with the first fact, selects one of the four values.

A direct spin resonance between the excited doublets could replace the second fact. It would measure \(|\delta_e|\), and so distinguish \(\Delta+4.5\) MHz from \(\Delta-4.5\) MHz. These differ by 9.0 MHz, so the combined error of the resonance frequency and of \(\Delta\) must be well below 4.5 MHz, half that distance. The upper line's label would still be needed for the sign of \(\delta_e\).

### (d) Effects left out of the model

The estimates below use the case \(\delta_g=+4.5\) MHz, \(\delta_e=+1004.5\) MHz. The inputs are rough or trial values.

**Stray magnetic field.** Take a field of 0.05 mT, roughly that of the Earth, perpendicular to the axis. With \(g=2\) in both states it adds \(bS_x\), where \(b=g\mu_BB/h=1.40\) MHz. The matrix element between \(m=3/2\) and \(m=1/2\) is

\[
c=\frac{\sqrt3}{2}\,b=1.21\ \text{MHz}.
\]

To lowest order, the weight of the wrong doublet mixed into a level is \((c/\delta)^2\). In the ground state this is \((1.21/4.5)^2\approx0.07\), and diagonalization gives a spin-mixed optical weight of 7.1 % as an average over the ground levels, with individual levels at about 4 % or 11 %. In the excited state the same field meets a gap of 1004.5 MHz, and the mixing is only \(1.5\times10^{-4}\) %. Spin conservation thus fails first through the ground state, whose doublets are close together.

The line centres are much less sensitive, provided the ground levels are equally populated. Let \(P\) project onto one excited doublet. Weighting each transition by its spin overlap, and using the completeness of the ground spin states, gives the mean frequency

\[
\bar\nu=\nu_0+\tfrac12\,\mathrm{Tr}(PH_e)-\tfrac12\,\mathrm{Tr}(PH_g).
\]

If the excited doublet is unmixed, the field contributes nothing, because \(S_x\) has no diagonal elements in the \(m\) basis. The small excited mixing leaves a second-order remainder with two parts:

- The excited doublets repel each other, which raises the separation by \(2c^2/\delta_e\).
- The tilted excited states have a nonzero mean of \(bS_x\) in the ground Hamiltonian, which lowers the separation by \(4c^2/\delta_e\).

The sum is

\[
-\frac{2c^2}{\delta_e}=-\frac{2(1.21\ \text{MHz})^2}{1004.5\ \text{MHz}}\approx-2.9\ \text{kHz},
\]

in agreement with the diagonalization. Each line also acquires an rms spread of 1.21 MHz. The few-kHz result refers to centroids; the maxima of lines with the lifetime width found below move about 0.13 MHz closer together. The same field also shifts the ground levels themselves: the mean distance between the upper and lower pair becomes 5.16 MHz instead of 4.5 MHz, so a ground splitting measured in such a field needs correcting before it is used. With unequal populations this protection is lost, and a line centre can move by an amount comparable with the ground-level spacings, that is, by some MHz. Optical pumping can create such populations.

**Nuclear spins.** A silicon-29 nucleus, with spin \(I=1/2\), on a nearby silicon site adds \(A\,\mathbf S\cdot\mathbf I\). Take \(A=9\) MHz in the ground state and no coupling in the excited state. This \(A\) exceeds the ground splitting, so the ground levels are substantially rearranged. The spin-mixed weight is 18.1 % as an average over the eight ground levels, four of them unmixed and four mixed at 36 %. The value depends on the sign of \(A\) relative to \(\delta_g\): for opposite signs the average is 8.6 %.

The trace of \(\mathbf S\cdot\mathbf I\) over either electron doublet and both nuclear states is zero, so for equal populations the centroid separation remains 1000 MHz. The components are not symmetric about the centroid, so the maxima of the lifetime-broadened lines move apart by about 0.4 MHz. The spread follows from the eigenvalues of \(\mathbf S\cdot\mathbf I\), which are \(3/4\) and \(-5/4\). Both satisfy \(x^2=\tfrac{15}{16}-\tfrac12x\), hence

\[
(\mathbf S\cdot\mathbf I)^2=\tfrac{15}{16}-\tfrac12\,\mathbf S\cdot\mathbf I .
\]

Averaged over a doublet, the last term vanishes. The rms spread is therefore \(A\sqrt{15/16}=8.71\) MHz. A similar coupling in the excited state would change this number.

**Strain.** A distortion that breaks the axial symmetry can add \(E(S_x^2-S_y^2)=\tfrac E2(S_+^2+S_-^2)\). It connects \(m=3/2\) with \(m=-1/2\). Since \(S_+^2|{-\tfrac12}\rangle=2\sqrt3\,|\tfrac32\rangle\), the matrix element is \(\sqrt3E\), and the block is

\[
\begin{pmatrix}D&\sqrt3E\\ \sqrt3E&-D\end{pmatrix},
\qquad \text{with eigenvalues }\pm\sqrt{D^2+3E^2}.
\]

The states \(-3/2\) and \(1/2\) form an equivalent block. The excited gap becomes \(2\sqrt{D_e^2+3E^2}\). For a trial value \(E=10\) MHz at fixed \(D_e\), it grows by about \(3E^2/|D_e|=300/502.25\approx0.60\) MHz. Strain can also change \(D_e\) itself or tilt the spin axis, which this estimate does not include. It also leaves out strain in the ground state. A transverse term \(E_g\) there would make the measured 4.5 MHz equal to \(2\sqrt{D_g^2+3E_g^2}\) instead of \(2|D_g|\), so even a term of about 1 MHz would shift the candidate values by an amount in the MHz range.

**Lifetime.** Let the excited state live for \(\tau=6\) ns, the same for both doublets. Its amplitude decays as \(e^{-t/2\tau}\). A coherence decaying as \(e^{-kt}\) has a Lorentzian spectrum proportional to \(k/(k^2+4\pi^2\nu^2)\), where \(\nu\) is the detuning. This falls to half its maximum at \(\nu=k/2\pi\), so the full width is \(k/\pi\).

An optical coherence contains one decaying amplitude, so \(k=1/2\tau\). A coherence between two excited spin levels contains two, so \(k=1/\tau\). The widths are

\[
\frac1{2\pi\tau}=26.5\ \text{MHz},\qquad
\frac1{\pi\tau}=53.1\ \text{MHz}.
\]

The optical lines are well resolved at a separation of 1000 MHz. The excited spin resonance, however, is about six times wider than the 9.0 MHz between the candidate gaps. Deciding between them requires locating the centre of that resonance to a small fraction of its width.

**Temperature.** At 5 K, \(k_BT/h=104.2\) GHz. In thermal equilibrium the population difference between the ground doublets is about

\[
\frac{|\delta_g|}{2k_BT/h}=\frac{4.5\ \text{MHz}}{2\times104200\ \text{MHz}}\approx2.2\times10^{-5}
\]

of the total. Both lines are therefore present, and their thermal intensities give no practical indication of the ground-state order. The next excited state is an orbital doublet roughly 4.4 meV higher. With its fine structure ignored, its equilibrium population relative to V1 is \(2e^{-4.4\,\text{meV}/k_BT}\approx7\times10^{-5}\). This ratio rises with temperature, so the isolated-singlet model is a low-temperature one.

### Comparison with a real centre

A ground splitting of a few MHz and a line separation near 1 GHz are typical of V1 in 4H-SiC. At its optical wavelength of roughly 860 nm, the separation corresponds to \(\lambda^2\Delta/c\approx2.5\) pm. A tunable laser with a linewidth far below 1 GHz can resolve it. In a real sample the assumptions of zero field, no nuclear spins and perfect axial symmetry hold only approximately. For the inputs above, the field and nuclear effects spread the lines by about 1 to 9 MHz, while the strain term moves the excited gap by 0.6 MHz. A drift of \(\nu_0\) between the recordings of the two lines is a further concern, since it enters the measured \(\Delta\) in full. None of the estimated effects threatens the conclusion that the excited splitting is about 1 GHz, but errors of several MHz are enough to obscure the choice between 995.5 and 1004.5 MHz if it is made by comparing the excited spin resonance with \(\Delta\). If the upper line's label and the order of the ground doublets are known instead, they settle whether the gap is larger or smaller than the ideal zero-field \(\Delta\), as long as the ground and excited spin axes stay close. Errors in the measured separation then blur the value of the gap, and with unequal ground populations they can exceed the 4.5 MHz offset itself. The numerical output lists the four cases and the estimates.

## Computed values

```
Line separation: 1000.0 MHz
Ground splitting, size: 4.5 MHz
Ground |D_g|: 2.25 MHz
delta_g +4.5 MHz: delta_e -995.5 MHz, D_e -497.75 MHz, -4.117 ueV, upper line |m| = 0.5
delta_g +4.5 MHz: delta_e +1004.5 MHz, D_e +502.25 MHz, +4.154 ueV, upper line |m| = 1.5
delta_g -4.5 MHz: delta_e -1004.5 MHz, D_e -502.25 MHz, -4.154 ueV, upper line |m| = 0.5
delta_g -4.5 MHz: delta_e +995.5 MHz, D_e +497.75 MHz, +4.117 ueV, upper line |m| = 1.5
Difference of the two possible gaps: 9.0 MHz
Stray transverse field (rough): 0.05 mT
  Zeeman frequency: 1.40 MHz
  spin-mixed optical weight: 7.1 %
  doublet mixing in excited state: 1.5e-04 %
  centroid separation change: -2.91 kHz
  rms spread of a line: 1.21 MHz
Hyperfine constant (rough, ground only): 9.0 MHz
  centroid separation: 1000.000 MHz
  rms spread of a line: 8.71 MHz
  spin-mixed optical weight: 18.1 %
Transverse strain term (trial): 10.0 MHz
  change of excited gap: 0.597 MHz
Excited lifetime (rough): 6.0 ns
  optical line width, FWHM: 26.5 MHz
  excited spin resonance width, FWHM: 53.1 MHz
Temperature (rough): 5.0 K
  kT/h: 104.2 GHz
  ground doublet population imbalance: 2.16e-05
  next excited state (rough): 4.4 meV higher
  its thermal population relative to V1: 7.3e-05
Optical wavelength (rough): 861 nm
  line separation in wavelength: 2.47 pm
```
